# Does an erfc metal profile prove dissociative diffusion?

**Question**

Suppose gold is diffused into heavily dislocated silicon, and the measured substitutional profile follows a complementary error function closely. I would argue as follows. In the kick-out mechanism the effective diffusivity varies as \(1/C_s^2\), where \(C_s\) is the substitutional concentration, so the profile cannot be an erfc. In the dissociative mechanism the diffusivity is constant, so the profile is an erfc. The measured profile therefore proves that the gold moves by the dissociative mechanism. Is this argument sound? If not, which step fails, and what would tell the two mechanisms apart?

**Answer**

The argument fails at its first step. The \(1/C_s^2\) law is not a property of the kick-out reaction alone. It also needs self-interstitials that are removed slowly, and in a heavily dislocated crystal they may be removed quickly. Kick-out then gives the same erfc, with the same diffusivity, as the dissociative mechanism.

**The two reactions**

Let \(A_i\) be the mobile interstitial metal atom, \(A_s\) the immobile substitutional one, \(I\) a self-interstitial and \(V\) a vacancy. The reactions are

\[
A_i \rightleftharpoons A_s + I \quad\text{(kick-out)},\qquad
A_i + V \rightleftharpoons A_s \quad\text{(dissociative)}.
\]

I take one dimension, constant temperature, intrinsic material and no trapping of metal at defects. Each concentration is divided by its equilibrium value, marked "eq":

\[
u=\frac{C_i}{C_i^{eq}},\quad c=\frac{C_s}{C_s^{eq}},\quad v=\frac{C_I}{C_I^{eq}},\quad w=\frac{C_V}{C_V^{eq}} .
\]

If the reactions are fast compared with the anneal, mass action holds at each depth. For kick-out, \(C_sC_I/C_i\) keeps its equilibrium value; for dissociation, \(C_s/(C_iC_V)\) does. Hence

\[
u=c\,v\quad\text{(kick-out)},\qquad c=u\,w\quad\text{(dissociative)}.
\]

Neither reaction creates or destroys metal, and only \(A_i\) moves, so in both cases

\[
\frac{\partial (C_i+C_s)}{\partial t}=D_i\frac{\partial^2 C_i}{\partial x^2}.
\]

Now let sinks hold the partner defect at equilibrium: \(v=1\) in one case, \(w=1\) in the other. Both mass-action laws reduce to \(u=c\). Putting \(C_i=C_i^{eq}c\) and \(C_s=C_s^{eq}c\) into the metal balance gives

\[
(C_i^{eq}+C_s^{eq})\frac{\partial c}{\partial t}=D_iC_i^{eq}\frac{\partial^2c}{\partial x^2},
\qquad
D_{\rm eff}=\frac{D_iC_i^{eq}}{C_i^{eq}+C_s^{eq}} .
\]

This diffusivity is constant. With \(c=1\) at the surface and no metal at the start, try \(c=c(z)\), \(z=x/(2\sqrt{D_{\rm eff}t})\). Since \(\partial z/\partial t=-z/(2t)\) and \((\partial z/\partial x)^2=1/(4D_{\rm eff}t)\), the equation becomes \(c''=-2zc'\). Thus \(c'\propto e^{-z^2}\), and the boundary values give \(c=\operatorname{erfc}z\).

No property of \(I\) or \(V\) is left in \(D_{\rm eff}\). Neither the shape nor the fitted diffusivity can name the partner defect. The same holds if both reactions run together, because the metal balance and \(u=c\) are unchanged.

**How dense must the sinks be?**

Each kick-out event releases one self-interstitial. Dislocations of density \(\rho\) absorb them at the rate \(k^2D_I(C_I-C_I^{eq})\) per unit volume, and \(k^2\) follows from a cell model. Give each dislocation a cylinder of radius \(R\), with \(\pi R^2\rho=1\), and let interstitials be produced uniformly at rate \(G\). The steady excess \(f(r)\) obeys

\[
\frac{D_I}{r}\frac{d}{dr}\!\left(r\frac{df}{dr}\right)=-G,\qquad f(r_0)=0,\quad f'(R)=0,
\]

where \(r_0\) is the capture radius. One integration gives \(rf'=G(R^2-r^2)/(2D_I)\), and a second, for \(r_0\ll R\), gives

\[
f=\frac{G}{2D_I}\left[R^2\ln\frac{r}{r_0}-\frac{r^2}{2}\right].
\]

The average over the cell is \((2/R^2)\int rf\,dr\). The two terms in the bracket contribute \(R^4[\tfrac12\ln(R/r_0)-\tfrac14]\) and \(-R^4/8\) to the integral, so

\[
\bar f=\frac{GR^2}{2D_I}\left[\ln\frac{R}{r_0}-\frac34\right].
\]

In the steady state \(k^2D_I\bar f=G\). With \(R^2=1/(\pi\rho)\),

\[
k^2=\frac{2\pi\rho}{\ln(R/r_0)-3/4}.
\]

The self-interstitial balance in the diffusing crystal is

\[
\frac{\partial C_I}{\partial t}=D_I\frac{\partial^2C_I}{\partial x^2}-k^2D_I(C_I-C_I^{eq})+\frac{\partial C_s}{\partial t}.
\]

If the profile is much longer than \(1/k\) and \(t\gg1/(k^2D_I)\), the diffusion and storage terms are small beside absorption. What remains is

\[
v-1=t_s\frac{\partial c}{\partial t},\qquad t_s=\frac{C_s^{eq}}{k^2D_IC_I^{eq}} .
\]

For the erfc, \(\partial c/\partial t=ze^{-z^2}/(\sqrt\pi\,t)\). The maximum lies where \(1-2z^2=0\), at \(z=1/\sqrt2\), so to leading order in \(t_s/t\)

\[
(v-1)_{\max}=\frac{t_s}{t\sqrt{2\pi e}}=0.242\,\frac{t_s}{t}.
\]

"Dense sinks" therefore means \(t\gg t_s\), and a crystal that meets this condition late in an anneal fails it at the start. For the dissociative mechanism the vacancies are consumed instead. The same steps give \(1-w=t_s\,\partial c/\partial t\), with \(D_VC_V^{eq}\) in place of \(D_IC_I^{eq}\) in \(t_s\).

**Numbers for a dislocated wafer**

Take round values in the rough regime of gold in silicon near 1000 °C (1273 K), with \(C_s^{eq}=10^{16}\) cm⁻³:

- \(A_i\): \(D_i=10^{-5}\) cm²/s, \(C_i^{eq}=10^{13}\) cm⁻³
- \(I\): \(D_I=3\times10^{-6}\) cm²/s, \(C_I^{eq}=10^{12}\) cm⁻³
- \(V\): \(D_V=10^{-7}\) cm²/s, \(C_V^{eq}=10^{13}\) cm⁻³

The wafer is 700 µm thick, is fed with metal from both faces for 3600 s, and has \(\rho=10^8\) cm⁻². The diffusivity is

\[
D_{\rm eff}=\frac{10^{-5}\times10^{13}}{10^{13}+10^{16}}\approx1.0\times10^{-8}\ \text{cm}^2/\text{s},
\]

and the penetration length \(2\sqrt{D_{\rm eff}t}\) is 120 µm.

For the sinks, \(R=564\) nm and \(r_0=0.5\) nm give \(k^2=1.0\times10^8\) cm⁻², so \(1/k=1.0\) µm, far below 120 µm. Then

\[
t_s=\frac{10^{16}}{10^8\times3\times10^6}\approx33\ \text{s},\qquad
(v-1)_{\max}=0.242\times\frac{33.3}{3600}=0.22\,\% .
\]

For vacancies \(D_VC_V^{eq}\) is three times smaller, so \(t_s\approx100\) s and the largest undersaturation is 0.67 %.

These estimates assume fast reactions and the erfc itself. To avoid both assumptions, I integrated the coupled equations for \(A_i\), \(A_s\) and the defect numerically, with an implicit solver on a grid over half the wafer. The net rates of forming \(A_s\) were

\[
\begin{aligned}
\text{kick-out:}\quad &4\pi r_0D_I\,C_s^{eq}C_I^{eq}(u-cv),\\
\text{dissociative:}\quad &4\pi r_0(D_i+D_V)\,C_i^{eq}C_V^{eq}(uw-c).
\end{aligned}
\]

These are diffusion-limited capture rates, with reverse rates set by detailed balance. The surface is held at equilibrium, no flux crosses the mid-plane, and the crystal starts without metal and with its defects at equilibrium.

With the dislocations present, the largest deviation of \(c\) from the erfc is 0.0012 for kick-out and 0.0047 for dissociation. The two mechanisms differ from each other by at most 0.0035. All three numbers are fractions of \(C_s^{eq}\). The peak defect deviations are 0.22 % and 0.67 %, as estimated.

One can also treat each computed profile as data and fit the constant-diffusivity solution for a wafer fed from both faces to \(\log_{10}c\) between 10 and 250 µm. The fits return \(1.00\times10^{-8}\) cm²/s for kick-out and \(1.01\times10^{-8}\) cm²/s for dissociation, with rms misfits of 0.001 and 0.007 decades. A fit to either profile would look convincing, and it would say nothing about the reaction.

**Where the non-erfc kick-out profile comes from**

Now remove the dislocations, so that self-interstitials can leave only through the faces. Suppose that \(A_i\) and \(I\) store little material compared with \(A_s\). The metal and self-interstitial balances become

\[
C_s^{eq}\frac{\partial c}{\partial t}=D_iC_i^{eq}\frac{\partial^2u}{\partial x^2},
\qquad
C_s^{eq}\frac{\partial c}{\partial t}=-D_IC_I^{eq}\frac{\partial^2v}{\partial x^2}.
\]

The minus sign appears because forming \(A_s\) produces \(I\), which must flow away. Subtract the second equation from the first and divide by \(D_IC_I^{eq}\):

\[
\frac{\partial^2}{\partial x^2}(v+\beta u)=0,\qquad \beta=\frac{D_iC_i^{eq}}{D_IC_I^{eq}} .
\]

So \(v+\beta u\) is linear in \(x\). Its slope vanishes at mid-plane by symmetry, and at the surface \(u=v=1\). It therefore equals \(1+\beta\) throughout. Inserting \(u=cv\) gives

\[
v=\frac{1+\beta}{1+\beta c},\qquad u=\frac{(1+\beta)c}{1+\beta c}.
\]

The metal flux is proportional to \(\partial u/\partial x=(du/dc)\,\partial c/\partial x\). Differentiating the quotient,

\[
\frac{du}{dc}=(1+\beta)\frac{(1+\beta c)-\beta c}{(1+\beta c)^2},
\qquad
D(c)=\frac{D_iC_i^{eq}}{C_s^{eq}}\,\frac{1+\beta}{(1+\beta c)^2}.
\]

There are two limits.

1. For \(\beta\gg1\) and \(\beta c\gg1\), \(D\to D_IC_I^{eq}/(C_s^{eq}c^2)\). This is the \(1/C_s^2\) law in your question. Metal arrives easily, and progress is set by the escape of self-interstitials.
2. For \(\beta\ll1\), \(D\to D_iC_i^{eq}/C_s^{eq}\), a constant. Self-interstitials escape so easily that the faces alone keep them near equilibrium.

The second limit shows that dense internal sinks are sufficient for a kick-out erfc but not necessary. As an illustration, I raised \(D_I\) to an artificial \(2\times10^{-3}\) cm²/s, which makes \(\beta=0.05\), and kept the other inputs. Without any dislocations the computed profile stayed within 0.009 of the erfc, again as a fraction of \(C_s^{eq}\).

With the original values, \(\beta=10^8/(3\times10^6)=33\). The diffusivity then rises from \(2.9\times10^{-10}\) cm²/s at \(c=1\) to \(1.8\times10^{-8}\) cm²/s at \(c=0.1\). The profile is steep near the surface and has a long, flat interior. With the surface value held at \(C_s^{eq}\), the best constant diffusivity misses it between 10 and 250 µm by 0.48 decades rms, a factor of about 3. If the prefactor is fitted as well, the misfit over the same range falls to 0.12 decades, about 30 %, so a known surface concentration makes the test much sharper.

At mid-plane the full equations give \(c=0.0272\), and the single equation with \(D(c)\) gives 0.0276. Storage in the mobile species accounts for the difference: when \(C_i^{eq}\) and \(C_I^{eq}\) are made 100 times smaller at fixed products \(DC^{eq}\), the full equations also give 0.0276.

**The dissociative mechanism without internal sinks**

Here each new \(A_s\) uses up a vacancy, so vacancies are conserved as the sum of free and occupied ones:

\[
\frac{\partial(C_V+C_s)}{\partial t}=D_V\frac{\partial^2C_V}{\partial x^2}.
\]

In the example \(D_iC_i^{eq}\) is 100 times \(D_VC_V^{eq}\). Interstitial metal soon fills most of the wafer, and the supply of vacancies sets the pace. With \(u\approx1\), mass action gives \(w=c\), and

\[
D=\frac{D_VC_V^{eq}}{C_V^{eq}+C_s^{eq}}\approx1.0\times10^{-10}\ \text{cm}^2/\text{s}.
\]

The profile is again an erfc, but its length is only 12 µm. It stands on a small background, because the vacancies originally present are shared between free and occupied states: \(c_0(C_V^{eq}+C_s^{eq})=C_V^{eq}\), so \(c_0=0.0010\). The full equations agree with this erfc plus background within 0.003 of \(C_s^{eq}\).

The computed values of \(C_s/C_s^{eq}\) after one hour are below. KO is kick-out, DI is dissociative, "+" means \(10^8\) dislocations per cm², and "0" means none.

| Depth (µm) | erfc | KO+ | DI+ | KO0 | DI0 |
|---:|---:|---:|---:|---:|---:|
| 10 | 0.906 | 0.906 | 0.904 | 0.417 | 0.238 |
| 30 | 0.724 | 0.722 | 0.719 | 0.195 | 0.0015 |
| 60 | 0.479 | 0.478 | 0.475 | 0.109 | 0.0010 |
| 120 | 0.157 | 0.157 | 0.157 | 0.058 | 0.0010 |
| 200 | 0.018 | 0.019 | 0.019 | 0.037 | 0.0010 |
| 350 | 0.0000 | 0.0001 | 0.0001 | 0.027 | 0.0007 |

The last DI0 entry lies below the predicted background. With \(u\approx1\), this means that the local sum \(C_V+C_s\) has dropped below its initial value \(C_V^{eq}\). Without sinks only vacancy diffusion can lower that sum, so some vacancies have moved from the mid-plane region towards the faces.

**What would tell them apart**

The erfc, KO+ and DI+ columns cannot be separated in practice; the KO0 and DI0 columns can. For these parameters, a useful second experiment is the same anneal in a dislocation-free wafer. A steep surface region with a high, flat interior, described by \(D(c)\) above, supports kick-out and speaks against the constant-diffusivity limits of dissociation. The gradual fall between the two regions matters as much as the interior level. With the same inputs, dissociation in a wafer that still has \(10^5\) dislocations per cm² also gives a steep surface and a flat interior, at \(c\approx0.024\) to 0.025, when the concentration at each depth is averaged over many dislocations. The average hides strong lateral variation: vacancies from a dislocation spread only about 12 µm in the hour where \(u\approx1\), and about 15 µm at mid-plane, where \(u\) has fallen to about 0.6. Both are less than the cell radius of 18 µm, so the gold gathers around the lines. The averaged profile has already dropped to its interior level at 30 µm, however, where sink-free kick-out gives 0.195. Even the full shape is not a proof by itself, since a changing surface concentration or trapping can also distort a profile.

The reverse inference stays weak. An erfc in a dislocation-free wafer may be vacancy-limited dissociation, or kick-out with small \(\beta\). It may also be dissociation with \(D_VC_V^{eq}\gg D_iC_i^{eq}\), where the faces alone keep \(w\approx1\), so that \(u\approx c\) again. Comparing the fitted diffusivity with independent values of \(D_VC_V^{eq}/C_s^{eq}\) and \(D_iC_i^{eq}/C_s^{eq}\) can single out the first case. The other two share the value \(D_iC_i^{eq}/C_s^{eq}\), so this comparison cannot separate them.

The dislocation density of the first sample matters too. For kick-out with all else fixed, the largest deviation from the erfc is 0.55 of \(C_s^{eq}\) with no dislocations, 0.14 at \(10^6\) cm⁻², 0.014 at \(10^7\) cm⁻² and 0.001 at \(10^8\) cm⁻². The leading-order formula puts the peak supersaturation at 1 % for \(2.5\times10^7\) cm⁻². These densities belong to a one-hour anneal with the values above; a shorter anneal needs more sinks.

**How far the model is from real silicon**

The transport values are rough, and the separate values of \(D_V\) and \(C_V^{eq}\) are especially uncertain. A density of \(10^8\) cm⁻² represents strongly deformed material; device wafers are grown nearly free of dislocations, so the sink-free case is closer to them.

The largest neglected effect that I have sized for the dislocated crystal is gold held at the dislocations themselves. With one site per 0.384 nm of line, the cores offer \(10^8/(3.84\times10^{-8})=2.6\times10^{15}\) sites per cm³, or 26 % of \(C_s^{eq}\). If the trapped amount were proportional to \(C_s\) and reached this value at the surface, the left side of the metal balance would grow by a factor 1.26. The depth would shrink by \(1/\sqrt{1.26}=0.89\), equally for both mechanisms, and the erfc would survive. Traps that saturate at low concentration would change the shape, which I have not calculated.

The sinks are not exhausted. Absorbing \(10^{16}\) self-interstitials per cm³ makes each dislocation climb about 0.5 nm if all are of edge type, against a cell radius of 564 nm. The material also stays close to intrinsic: with a rough hot band gap of 0.75 eV and free-electron masses, the intrinsic carrier density is about \(7\times10^{18}\) cm⁻³, some 700 times \(C_s^{eq}\).

In the sink-free wafer, the parallel vacancy route matters more. If both reactions run and \(u\approx1\), then \(w=c\) and \(v=1/c\). The balance of \(C_s+C_V-C_I\), with storage in the defects neglected, gives

\[
D(c)\approx\frac{1}{C_s^{eq}}\left(D_VC_V^{eq}+\frac{D_IC_I^{eq}}{c^2}\right).
\]

With the assumed values the vacancy term adds 33 % at \(c=1\) and 8 % at \(c=0.5\). It alters the surface region of the KO0 profile but leaves the strong rise of \(D\) towards low concentration. The formula itself should not be used far into that rise, because \(u\approx1\) fails there: at \(c=0.1\) it overestimates \(D\) by a factor of about 1.7.

What your erfc does measure, if the sinks are dense and trapping is weak, is \(D_iC_i^{eq}/C_s^{eq}\), the transport capacity of the interstitial metal divided by the substitutional solubility. It leaves open whether that metal enters lattice sites by ejecting a silicon atom or by filling a vacancy.
